# Effective density of states of a nonparabolic Kane band: a program that tests the result

```python
"""
Result under test: for an isotropic Kane band E(1+alpha E) = hbar^2 k^2/(2m)
with Boltzmann occupation, the effective density of states is
    Nc = N0 F(x),  N0 = 2 (m kT / (2 pi hbar^2))^(3/2),  x = alpha kT,
    F(x) = sqrt(2z/pi) exp(z) K2(z),  z = 1/(2x),
    F(x) = 1 + 15x/4 + 105x^2/32 - 315x^3/128 + ...
K2: modified Bessel function of the second kind, order two.
Reduced units in the tests: hbar = m = kT = 1, so that alpha = x.
eta = (chemical potential - band edge)/kT.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import kve

mp.mp.dps = 30


def bessel_factor(x):
    z = 1.0 / (2.0 * x)
    return np.sqrt(2.0 * z / np.pi) * kve(2, z)   # kve = exp(z) K2(z)


def kane_energy(k_squared, x):
    return k_squared / (1.0 + np.sqrt(1.0 + 2.0 * x * k_squared))


def factor_from_k_space(x):
    """Definition: spin-summed k-space integral over its parabolic value."""
    x = mp.mpf(x)
    scale = 1 + mp.sqrt(2 * x)
    points = [scale * c for c in (0, 2, 6, 15, 40, 120)]

    def integrand(k):
        return k**2 * mp.exp(-k**2 / (1 + mp.sqrt(1 + 2 * x * k**2)))
    density = mp.quad(integrand, points) / mp.pi**2
    return density / (2 / (2 * mp.pi)**mp.mpf(1.5))


def reduced_dos(t, x):
    return np.sqrt(2.0) / np.pi**2 * np.sqrt(t * (1 + x * t)) * (1 + 2 * x * t)


# --- Bessel formula against the k-space definition ---
worst = 0.0
for x in (0.003, 0.03, 0.2, 1.0, 10.0, 100.0):
    direct = float(factor_from_k_space(x))
    worst = max(worst, abs(bessel_factor(x) / direct - 1))
    assert 0 < direct - 1 - 15 * x / 4 < 105 * x**2 / 32
assert worst < 1e-11

# --- explicit sum over the states of a periodic box ---
x_box = 0.2
n0_reduced = 2.0 / (2.0 * np.pi)**1.5
dk = 0.4
axis2 = (dk * np.arange(-45, 46))**2
k2 = axis2[:, None, None] + axis2[None, :, None] + axis2[None, None, :]
box_density = 2 * (dk / (2 * np.pi))**3 * np.exp(-kane_energy(k2, x_box)).sum()
box_error = abs(box_density / (n0_reduced * bessel_factor(x_box)) - 1)
assert box_error < 1e-6

# --- density of states against a count of box states in a window ---
dk = 0.08
axis2 = (dk * np.arange(-66, 67))**2
k2 = axis2[:, None, None] + axis2[None, :, None] + axis2[None, None, :]
energy = kane_energy(k2, x_box)
counted = 2 * (dk / (2 * np.pi))**3 * np.count_nonzero(
    (energy > 1.0) & (energy < 6.0))
integrated = quad(reduced_dos, 1.0, 6.0, args=(x_box,))[0]
dos_error = abs(counted / integrated - 1)
assert dos_error < 3e-3          # rough surface of a lattice count

# --- hyperbolic integral that produces K2 ---
for z in (0.5, 3, 16):
    lhs = mp.quad(lambda u: mp.sinh(u)**2 * mp.cosh(u)
                  * mp.exp(-z * mp.cosh(u)), [0, 1, 2, 4, 7])
    assert abs(lhs * z / mp.besselk(2, z) - 1) < 1e-15

# --- form after integration by parts ---
for x in (0.05, 1.0):
    parts = quad(lambda t: (t * (1 + x * t))**1.5 * np.exp(-t), 0, 80,
                 epsabs=1e-12, limit=200)[0] * 4 / (3 * np.sqrt(np.pi))
    assert abs(parts / float(factor_from_k_space(x)) - 1) < 1e-8

# --- series coefficients extracted from the k-space definition ---
xs = mp.mpf('1e-4')
f_small = factor_from_k_space(xs)
c1 = (f_small - 1) / xs
c2 = (f_small - 1 - 15 * xs / 4) / xs**2
c3 = (f_small - 1 - 15 * xs / 4 - 105 * xs**2 / 32) / xs**3
assert abs(c1 - mp.mpf(15) / 4) < 1e-3
assert abs(c2 - mp.mpf(105) / 32) < 1e-3
assert abs(c3 + mp.mpf(315) / 128) < 2e-3

# --- strongly nonparabolic limit ---
x_large = 1e4
limit_ratio = float(factor_from_k_space(x_large)) / (
    8 * x_large**1.5 / np.sqrt(np.pi))
assert abs(limit_ratio - 1) < 2e-4


# --- Fermi statistics in the Kane band ---
def fermi_density(eta, x):
    """Density over N0 with Fermi-Dirac occupation (t = u^2)."""
    top = np.sqrt(max(eta, 0.0) + 45.0)

    def integrand(u):
        t = u * u
        return (2 * u * reduced_dos(t, x) / n0_reduced
                / (1 + np.exp(t - eta)))
    return quad(integrand, 0, top, epsabs=1e-13, epsrel=1e-10, limit=300)[0]


series = sum((-1)**(j + 1) * np.exp(-j) * j**-1.5 * bessel_factor(0.1 / j)
             for j in range(1, 40))
assert abs(series / fermi_density(-1.0, 0.1) - 1) < 1e-8


# --- film with hard walls: k_z = n pi / L ---
def subband_density(kz, x):
    e = kane_energy(kz**2, x)
    return np.exp(-e) * (1 + 2 * x * (e + 1)) / np.pi


def film_ratio(length, x):
    kz = np.pi / length * np.arange(1, int(40 * length / np.pi) + 2)
    return subband_density(kz, x).sum() / length / (
        n0_reduced * bessel_factor(x))


plane = quad(lambda k: k / np.pi * np.exp(-kane_energy(k * k + 1.69, 0.1)),
             0, 40, limit=200)[0]
assert abs(plane / subband_density(1.3, 0.1) - 1) < 1e-7


# --- Kane model with split-off band, Hartree atomic units ---
def kane_k_squared(e, gap, split, p2):
    return e * (e + gap) * (e + gap + split) / (p2 * (e + gap + 2 * split / 3))


def multiband_density(gap, split, p2, kt):
    e = np.linspace(0, 45 * kt, 200001)
    ksq = kane_k_squared(e, gap, split, p2)
    weight = np.exp(-(e + ksq / 2) / kt)
    return np.sum((weight[1:] + weight[:-1]) / 2
                  * np.diff(ksq**1.5)) / (3 * np.pi**2)


# --- worked example: rough typical In0.53Ga0.47As values ---
mass = 0.041                     # band-edge mass / free mass
alpha = 1.2                      # 1/eV
temperature = 300.0              # K
gap_ev, split_ev = 0.74, 0.33    # eV
gap_slope = -0.35e-3             # eV/K
l_offset, l_mass, l_valleys = 0.55, 0.25, 4
kb_ev = sc.k / sc.e
hartree = sc.physical_constants['Hartree energy in eV'][0]


def n0_cm3(m_rel, temp):
    return 2 * (m_rel * sc.m_e * sc.k * temp
                / (2 * np.pi * sc.hbar**2))**1.5 * 1e-6


kt = kb_ev * temperature
x = alpha * kt
z = 1 / (2 * x)
n0 = n0_cm3(mass, temperature)
factor = bessel_factor(x)
nc = n0 * factor
first = 1 + 15 * x / 4
second = first + 105 * x**2 / 32

gap, split = gap_ev / hartree, split_ev / hartree
p2 = (1 / mass - 1) / 2 * gap * (gap + split) / (gap + 2 * split / 3)
# the secular equation against a diagonalized Hamiltonian
k_test = 0.03
c_lh, c_so = np.sqrt(2 * p2 / 3) * k_test, np.sqrt(p2 / 3) * k_test
h = np.array([[0, c_lh, c_so], [c_lh, -gap, 0], [c_so, 0, -gap - split]])
e_top = np.linalg.eigvalsh(h)[-1]
assert abs(kane_k_squared(e_top, gap, split, p2) / k_test**2 - 1) < 1e-9
# the matrix element reproduces the band-edge mass in the cold limit
kt_cold = 1e-5 * gap
cold = multiband_density(gap, split, p2, kt_cold) / (
    2 * (mass * kt_cold / (2 * np.pi))**1.5)
assert abs(cold - 1) < 1e-4

kt_h = kt / hartree
multi = multiband_density(gap, split, p2, kt_h) / (
    2 * (mass * kt_h / (2 * np.pi))**1.5)
kt_hot = kb_ev * 400 / hartree
gap_hot = gap + gap_slope * 100 / hartree
hot_change = (multiband_density(gap_hot, split, p2, kt_hot)
              / multiband_density(gap, split, p2, kt_hot) - 1)
l_ratio = (l_valleys * n0_cm3(l_mass, temperature)
           * np.exp(-l_offset / kt) / nc)
length_unit = sc.hbar / np.sqrt(mass * sc.m_e * sc.k * temperature) * 1e9

print("TESTS")
print(f"Bessel vs k-space integral, worst rel. error: {worst:.1e}")
print(f"Bessel vs box-state sum, rel. error: {box_error:.1e}")
print(f"DOS vs counted states, rel. error: {dos_error:.1e}")
print(f"series coefficients at x = 1e-4: {float(c1):.4f}, "
      f"{float(c2):.4f}, {float(c3):.4f}")
print(f"F/(8 x^1.5/sqrt(pi)) at x = 1e4: {limit_ratio:.5f}")
print("EXAMPLE, rough In0.53Ga0.47As values")
print(f"m/m0 = {mass}, alpha = {alpha} 1/eV, T = {temperature:.0f} K")
print(f"kT = {kt*1e3:.3f} meV")
print(f"x = alpha kT = {x:.5f}")
print(f"z = 1/(2x) = {z:.3f}")
print(f"exp(z) K2(z) = {kve(2, z):.5f}")
print(f"N0 (parabolic) = {n0:.4e} cm^-3")
print(f"F exact = {factor:.5f}")
print(f"F first order = {first:.5f}")
print(f"F second order = {second:.5f}")
print(f"Nc (Kane) = {nc:.4e} cm^-3 = {nc*1e6:.4e} m^-3")
print(f"chemical potential shift -kT ln F = {-kt*np.log(factor)*1e3:.3f} meV")
for temp in (77.0, 400.0):
    xt = alpha * kb_ev * temp
    print(f"T = {temp:.0f} K, fixed m and alpha: F = {bessel_factor(xt):.5f}, "
          f"first order {1 + 15*xt/4:.5f}")
print("NEGLECTED EFFECTS")
for n in (1e16, 1e18):
    eta = brentq(lambda s: fermi_density(s, x) - n / n0, -15, 40)
    eta_b = np.log(n / nc)
    print(f"n = {n:.0e} cm^-3: mu-Ec Fermi {eta*kt*1e3:.2f} meV, "
          f"Boltzmann {eta_b*kt*1e3:.2f} meV")
    print(f"  n/(Nc exp(eta)) - 1 = {100*(n/(nc*np.exp(eta)) - 1):.2f} %")
    if eta < -1:
        lead = -np.exp(eta) * 2**-1.5 * bessel_factor(x / 2) / factor
        assert abs(lead / (n / (nc * np.exp(eta)) - 1) - 1) < 0.1
        print(f"  leading Fermi correction = {100*lead:.2f} %")
print(f"thermal wavelength = {length_unit*np.sqrt(2*np.pi):.2f} nm")
for thick in (10, 100, 500):
    print(f"film {thick} nm, hard walls: effective DOS (energies from bulk edge) / 3D Nc = "
          f"{film_ratio(thick/length_unit, x):.4f}")
print(f"gap = {gap_ev} eV, split-off energy = {split_ev} eV (rough)")
print(f"F, Kane model with split-off band = {multi:.5f}")
print(f"  relative to single-alpha F (alpha not matched to this model): {100*(multi/factor - 1):.2f} %")
print(f"gap slope = {gap_slope*1e3:.2f} meV/K (rough)")
print(f"Nc change at 400 K from gap shrinkage, if all of it acts on the mass = {100*hot_change:.2f} %")
print(f"L valleys: offset {l_offset} eV, mass {l_mass} m0, "
      f"{l_valleys} valleys (rough)")
print(f"L to Gamma population ratio = {l_ratio:.1e}")
print("OK")
```

Running it gives:

```
TESTS
Bessel vs k-space integral, worst rel. error: 2.2e-16
Bessel vs box-state sum, rel. error: 3.2e-11
DOS vs counted states, rel. error: 5.6e-05
series coefficients at x = 1e-4: 3.7503, 3.2810, -2.4604
F/(8 x^1.5/sqrt(pi)) at x = 1e4: 1.00005
EXAMPLE, rough In0.53Ga0.47As values
m/m0 = 0.041, alpha = 1.2 1/eV, T = 300 K
kT = 25.852 meV
x = alpha kT = 0.03102
z = 1/(2x) = 16.117
exp(z) K2(z) = 0.34947
N0 (parabolic) = 2.0833e+17 cm^-3
F exact = 1.11942
F first order = 1.11633
F second order = 1.11949
Nc (Kane) = 2.3321e+17 cm^-3 = 2.3321e+23 m^-3
chemical potential shift -kT ln F = -2.916 meV
T = 77 K, fixed m and alpha: F = 1.03007, first order 1.02986
T = 400 K, fixed m and alpha: F = 1.16056, first order 1.15511
NEGLECTED EFFECTS
n = 1e+16 cm^-3: mu-Ec Fermi -81.05 meV, Boltzmann -81.42 meV
  n/(Nc exp(eta)) - 1 = -1.42 %
  leading Fermi correction = -1.45 %
n = 1e+18 cm^-3: mu-Ec Fermi 70.56 meV, Boltzmann 37.64 meV
  n/(Nc exp(eta)) - 1 = -72.02 %
thermal wavelength = 21.25 nm
film 10 nm, hard walls: effective DOS (energies from bulk edge) / 3D Nc = 0.0953
film 100 nm, hard walls: effective DOS (energies from bulk edge) / 3D Nc = 0.8992
film 500 nm, hard walls: effective DOS (energies from bulk edge) / 3D Nc = 0.9798
gap = 0.74 eV, split-off energy = 0.33 eV (rough)
F, Kane model with split-off band = 1.11248
  relative to single-alpha F (alpha not matched to this model): -0.62 %
gap slope = -0.35 meV/K (rough)
Nc change at 400 K from gap shrinkage, if all of it acts on the mass = -5.57 %
L valleys: offset 0.55 eV, mass 0.25 m0, 4 valleys (rough)
L to Gamma population ratio = 3.1e-08
OK
```
